**Fluorocarbon film as reactant supply and obstacle to ions**

The program studies the model rate $r(h)=JkE_0e^{-h/\lambda}[1-3E_4(h/l)]$ for etching SiO₂ through a CF₂ film. Here $h$ is film thickness, $J$ ion flux, $k$ yield per unit energy, $E_0$ ion energy, $l$ collision mean free path, $\lambda$ energy attenuation length and $E_4$ an exponential integral. It asserts that the energy and recoil-supply formulas agree with simulated hard-sphere collisions on straight ion paths at two thicknesses and, within wider limits, with deflection at the thin-film thickness. It also asserts that the simulated carbon and fluorine supply exceeds the etching demand at the working point. Further assertions cover the atom balances, the single maximum of the rate on a scanned range, and the stability and relaxation of the thin film. The output shows a stable film of 0.42 nm. Of the 250 eV per incident ion, about 193 eV reaches the interface with the ions themselves, and delivered recoils bring about 38 eV more. With a net deposition flux that does not depend on film thickness, as assumed here, steady oxide etching speeds up with deposition below a critical flux of 9.86 CF₂ nm⁻² s⁻¹; a run above it, or one started from a 1.5 nm film, ends in a thick film and negligible etching. On silicon, where carbon is not removed, etching stops after about 0.40 nm if film thickness is counted from carbon alone, as here, while the oxide loses 24.3 nm in 120 s.

## Program and output

```python
"""
Result under test: a thin fluorocarbon film on SiO2 under ion bombardment
supplies C and F to the interface and transmits ion energy, so etching goes on;
only a film that grows thick stops it.
Model rate: r(h) = J k E0 exp(-g h/(2 l)) [1 - 3 E4(h/l)]
h film thickness, l collision mean free path, g mean maximum energy-transfer
fraction, J ion flux, k yield per eV, E0 ion energy, E4 exponential integral.
Film balance on oxide: n dh/dt = G - 2 r(h), n CF2 density, G net CF2 flux.
Lengths in nm, energies in eV, times in s.
"""
import numpy as np
import sympy as sp
from scipy.constants import e as elementary_charge
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expn

ION_MASS, C_MASS, F_MASS = 40.0, 12.0, 19.0
E0, J, K_YIELD = 250.0, 100.0, 0.0004
N_FILM, SIGMA, G = 25.0, 0.02, 9.0
N_OXIDE, N_SILICON = 22.0, 50.0
DURATION, H_START, E_THRESHOLD = 120.0, 0.05, 30.0
MFP = 1.0 / (3 * N_FILM * SIGMA)


def transfer(m):
    return 4 * ION_MASS * m / (ION_MASS + m) ** 2


GAMMA = (transfer(C_MASS) + 2 * transfer(F_MASS)) / 3
LAMBDA = 2 * MFP / GAMMA


def energy_fraction(h):
    return np.exp(-h / LAMBDA)


def supply(h):
    """Film atoms crossing the interface per ion as uncollided recoils."""
    return 2 / 3 - 2 * expn(4, h / MFP)


def rate(h):
    return J * K_YIELD * E0 * energy_fraction(h) * 1.5 * supply(h)


def rate_slope(h):
    theta_slope = 3 * expn(3, h / MFP) / MFP
    return (J * K_YIELD * E0 * energy_fraction(h) * theta_slope
            - rate(h) / LAMBDA)


# Atom balance: rows Si, O, C, F; columns SiO2, CF2, SiF4, CO
oxide_null = sp.Matrix([[1, 0, 1, 0], [2, 0, 0, 1],
                        [0, 1, 0, 1], [0, 2, 4, 0]]).nullspace()
assert len(oxide_null) == 1
balance = oxide_null[0] / oxide_null[0][0]
CF2_PER_OXIDE = float(balance[1])
CARBON_OUT_OXIDE = float(-balance[3])
F_PER_SI = float(-4 * balance[2])
assert (CF2_PER_OXIDE, CARBON_OUT_OXIDE, F_PER_SI) == (2.0, 2.0, 4.0)
# Silicon, CF2, SiF4 only: no balance unless carbon is left as a product
assert not sp.Matrix([[1, 0, 1], [0, 1, 0], [0, 2, 4]]).nullspace()
silicon_null = sp.Matrix([[1, 0, 1, 0], [0, 1, 0, 1],
                          [0, 2, 4, 0]]).nullspace()
assert len(silicon_null) == 1

rng = np.random.default_rng(12345)


def simulate_ions(h, straight, count):
    """Vector collision kinematics; energies are fractions of E0."""
    v = np.zeros((count, 3))
    v[:, 2] = 1.0
    z = np.zeros(count)
    transmitted = []
    delivered = np.zeros(2)
    recoil_energy = 0.0
    while len(z):
        speed = np.linalg.norm(v, axis=1)
        z = z + rng.exponential(MFP, len(z)) * v[:, 2] / speed
        transmitted.append(speed[z >= h] ** 2)
        keep = (z < h) & (z > 0) & (speed ** 2 > 1e-4)
        z, v, speed = z[keep], v[keep], speed[keep]
        if not len(z):
            break
        fluorine = rng.random(len(z)) < 2 / 3
        mass = np.where(fluorine, F_MASS, C_MASS)
        unit = rng.normal(size=(len(z), 3))
        unit /= np.linalg.norm(unit, axis=1)[:, None]
        total = ION_MASS + mass
        v_cm = v * (ION_MASS / total)[:, None]
        recoil = v_cm - unit * (speed * ION_MASS / total)[:, None]
        v = v_cm + unit * (speed * mass / total)[:, None]
        recoil_speed = np.linalg.norm(recoil, axis=1)
        cosine = recoil[:, 2] / recoil_speed
        weight = np.where(
            cosine > 0,
            np.exp(-(h - z) / (MFP * np.maximum(cosine, 1e-9))), 0.0)
        delivered += [weight[~fluorine].sum(), weight[fluorine].sum()]
        recoil_energy += np.sum(weight * mass / ION_MASS * recoil_speed ** 2)
        if straight:
            new_speed = np.linalg.norm(v, axis=1)
            v = np.zeros_like(v)
            v[:, 2] = new_speed
    energies = np.concatenate(transmitted)
    return (energies, energies.sum() / count, delivered / count,
            recoil_energy / delivered.sum())


# Optimum thickness: stationary condition against direct maximization
h_peak = brentq(rate_slope, 0.01, 5.0)
direct = minimize_scalar(lambda h: -rate(h), bounds=(0.01, 5),
                         method="bounded", options={"xatol": 1e-9})
assert abs(direct.x - h_peak) < 1e-5
scan = rate(np.linspace(0.001, 12, 4000))
assert np.count_nonzero(np.diff(np.sign(np.diff(scan)))) == 1
G_crit = CF2_PER_OXIDE * rate(h_peak)
assert G < G_crit


def excess(h):
    return CF2_PER_OXIDE * rate(h) - G


h_thin = brentq(excess, 1e-6, h_peak)
h_thick = brentq(excess, h_peak, 20)

# Energy and supply formulas against collision simulation
for depth in (h_thin, 2.0):
    _, energy_mc, delivered_mc, _ = simulate_ions(depth, True, 200000)
    assert abs(energy_mc / energy_fraction(depth) - 1) < 0.01
    assert abs(delivered_mc.sum() / supply(depth) - 1) < 0.015
    assert abs(delivered_mc[0] / (supply(depth) / 3) - 1) < 0.03
_, energy_3d, delivered_3d, recoil_mean = simulate_ions(h_thin, False, 200000)
assert 0.8 < energy_3d / energy_fraction(h_thin) < 1.01
assert abs(delivered_3d.sum() / supply(h_thin) - 1) < 0.10

# Simulated supply covers the demand of both elements
oxide_per_ion = rate(h_thin) / J
carbon_need = CARBON_OUT_OXIDE * oxide_per_ion
fluorine_need = F_PER_SI * oxide_per_ion
assert delivered_3d[0] > carbon_need and delivered_3d[1] > fluorine_need

# An energy threshold, averaged over simulated energies, keeps the maximum
depths = np.array([0.1, 0.3, 0.5, 0.7, 1.0, 1.5, 2.5])
threshold_rates = []
for depth in depths:
    energies = simulate_ions(depth, False, 40000)[0]
    useful = np.maximum(E0 * energies - E_THRESHOLD, 0).sum() / 40000
    threshold_rates.append(J * K_YIELD * useful * 1.5 * supply(depth))
best = int(np.argmax(threshold_rates))
assert 0 < best < len(depths) - 1


def evolve(flux, carbon_out, h_start=H_START, duration=DURATION):
    """Return final thickness, F/C ratio, removal flux, removed units."""
    def equations(t, y):
        carbon, fluor, removed = y
        r = rate(carbon / N_FILM) * fluor / (2 * carbon)
        return [flux - carbon_out * r, 2 * flux - F_PER_SI * r, r]
    start = [N_FILM * h_start, 2 * N_FILM * h_start, 0.0]
    sol = solve_ivp(equations, (0, duration), start, method="LSODA",
                    rtol=1e-10, atol=1e-11)
    assert sol.success
    carbon, fluor, removed = sol.y[:, -1]
    final_rate = equations(duration, sol.y[:, -1])[2]
    return carbon / N_FILM, fluor / carbon, final_rate, removed


oxide = evolve(G, CARBON_OUT_OXIDE)
assert abs(oxide[0] - h_thin) < 1e-5
assert abs(oxide[1] - 2) < 1e-6
relaxation = CF2_PER_OXIDE * rate_slope(h_thin) / N_FILM
shifted = evolve(G, CARBON_OUT_OXIDE, h_thin + 0.001, 3.0)[0] - h_thin
assert abs(shifted / (0.001 * np.exp(-3 * relaxation)) - 1) < 0.01

flux_cases = [5.0, 7.0, 9.0, 11.0]
flux_results = [evolve(flux, CARBON_OUT_OXIDE) for flux in flux_cases]
for flux, result in zip(flux_cases, flux_results):
    if flux < G_crit:
        assert abs(result[2] - flux / 2) < 1e-4
    else:
        assert result[2] < 1e-3 * oxide[2]
thick_start = 1.5
assert thick_start > h_thick
runaway = evolve(G, CARBON_OUT_OXIDE, thick_start)
assert runaway[2] < 1e-3 * oxide[2]
below = evolve(G, CARBON_OUT_OXIDE, 0.9 * h_thick)
assert abs(below[0] - h_thin) < 1e-4

silicon = evolve(G, 0.0)
assert silicon[2] < 1e-4 * oxide[2]
silicon_bound = N_FILM / G * quad(rate, H_START, 40, limit=200)[0]
assert 0 < silicon[3] < silicon_bound
oxide_depth = oxide[3] / N_OXIDE
silicon_depth = silicon[3] / N_SILICON

current = J * 1e18 * elementary_charge * 0.1
print(f"Ion energy: {E0:.0f} eV; ion mass number: {ION_MASS:.0f}")
print(f"Ion flux: {J:.0f} nm^-2 s^-1 = {current:.2f} mA/cm^2")
print(f"Yield coefficient k: {K_YIELD:.4f} eV^-1; k E0: {K_YIELD*E0:.3f}")
print(f"Film density: {N_FILM:.0f} CF2 nm^-3")
print(f"Collision cross-section: {SIGMA:.3f} nm^2")
print(f"Oxide density: {N_OXIDE:.0f} SiO2 nm^-3")
print(f"Silicon density: {N_SILICON:.0f} atoms nm^-3")
print(f"Net deposition flux G: {G:.1f} CF2 nm^-2 s^-1")
print(f"Mean free path l: {MFP:.4f} nm")
print(f"Transfer fraction: C {transfer(C_MASS):.4f}, "
      f"F {transfer(F_MASS):.4f}, mean {GAMMA:.4f}")
print(f"Energy attenuation length 2l/g: {LAMBDA:.4f} nm")
print(f"Optimum thickness: {h_peak:.4f} nm")
print(f"Maximum SiO2 removal flux: {rate(h_peak):.4f} nm^-2 s^-1")
print(f"Critical deposition flux: {G_crit:.4f} CF2 nm^-2 s^-1")
print(f"Stable thin film: {h_thin:.4f} nm")
print(f"Unstable thick film: {h_thick:.4f} nm")
print(f"Thin-film relaxation rate: {relaxation:.4f} s^-1")
print(f"Thin film, energy kept by ions, per incident ion, straight path: "
      f"{E0*energy_fraction(h_thin):.1f} eV")
print(f"Same, simulation with deflection: {E0*energy_3d:.1f} eV")
print(f"Mean energy of delivered recoils: {E0*recoil_mean:.1f} eV")
print(f"Recoil supply formula, C+F: {supply(h_thin):.4f} atoms/ion")
print(f"Simulated supply: C {delivered_3d[0]:.4f}, "
      f"F {delivered_3d[1]:.4f} atoms/ion")
print(f"Etching demand: C {carbon_need:.4f}, "
      f"F {fluorine_need:.4f} atoms/ion")
print(f"Threshold test, E_th = {E_THRESHOLD:.0f} eV: "
      f"largest sampled rate at {depths[best]:.1f} nm")
for depth, value in zip(depths, threshold_rates):
    print(f"  h = {depth:.1f} nm: threshold rate {value:.3f} nm^-2 s^-1")
for flux, result in zip(flux_cases, flux_results):
    print(f"G = {flux:.0f} nm^-2 s^-1, after {DURATION:.0f} s: "
          f"h = {result[0]:.3f} nm, SiO2 flux = {result[2]:.3e} nm^-2 s^-1")
print(f"Initial film in all these runs: {H_START:.2f} nm")
print(f"G = {G:.0f}, initial film {thick_start:.1f} nm: final h = "
      f"{runaway[0]:.3f} nm, SiO2 flux = {runaway[2]:.3e} nm^-2 s^-1")
print(f"Steady oxide etch rate: {oxide[2]/N_OXIDE:.4f} nm/s = "
      f"{60*oxide[2]/N_OXIDE:.2f} nm/min")
print(f"Oxide depth after {DURATION:.0f} s: {oxide_depth:.3f} nm")
print(f"Silicon depth after {DURATION:.0f} s: {silicon_depth:.4f} nm")
print(f"Upper bound on silicon depth: {silicon_bound/N_SILICON:.4f} nm")
print(f"Film on silicon: h = {silicon[0]:.2f} nm, F/C = {silicon[1]:.4f}")
print(f"Final silicon removal flux: {silicon[2]:.3e} nm^-2 s^-1")
print(f"Depth selectivity at {DURATION:.0f} s: "
      f"{oxide_depth/silicon_depth:.1f}")
print("checks complete")
```

It prints:

```
Ion energy: 250 eV; ion mass number: 40
Ion flux: 100 nm^-2 s^-1 = 1.60 mA/cm^2
Yield coefficient k: 0.0004 eV^-1; k E0: 0.100
Film density: 25 CF2 nm^-3
Collision cross-section: 0.020 nm^2
Oxide density: 22 SiO2 nm^-3
Silicon density: 50 atoms nm^-3
Net deposition flux G: 9.0 CF2 nm^-2 s^-1
Mean free path l: 0.6667 nm
Transfer fraction: C 0.7101, F 0.8733, mean 0.8189
Energy attenuation length 2l/g: 1.6282 nm
Optimum thickness: 0.6967 nm
Maximum SiO2 removal flux: 4.9295 nm^-2 s^-1
Critical deposition flux: 9.8590 CF2 nm^-2 s^-1
Stable thin film: 0.4188 nm
Unstable thick film: 1.1026 nm
Thin-film relaxation rate: 0.2909 s^-1
Thin film, energy kept by ions, per incident ion, straight path: 193.3 eV
Same, simulation with deflection: 192.9 eV
Mean energy of delivered recoils: 98.0 eV
Recoil supply formula, C+F: 0.3880 atoms/ion
Simulated supply: C 0.1299, F 0.2597 atoms/ion
Etching demand: C 0.0900, F 0.1800 atoms/ion
Threshold test, E_th = 30 eV: largest sampled rate at 0.7 nm
  h = 0.1 nm: threshold rate 1.612 nm^-2 s^-1
  h = 0.3 nm: threshold rate 3.349 nm^-2 s^-1
  h = 0.5 nm: threshold rate 3.944 nm^-2 s^-1
  h = 0.7 nm: threshold rate 4.016 nm^-2 s^-1
  h = 1.0 nm: threshold rate 3.628 nm^-2 s^-1
  h = 1.5 nm: threshold rate 2.689 nm^-2 s^-1
  h = 2.5 nm: threshold rate 1.188 nm^-2 s^-1
G = 5 nm^-2 s^-1, after 120 s: h = 0.147 nm, SiO2 flux = 2.500e+00 nm^-2 s^-1
G = 7 nm^-2 s^-1, after 120 s: h = 0.245 nm, SiO2 flux = 3.500e+00 nm^-2 s^-1
G = 9 nm^-2 s^-1, after 120 s: h = 0.419 nm, SiO2 flux = 4.500e+00 nm^-2 s^-1
G = 11 nm^-2 s^-1, after 120 s: h = 44.209 nm, SiO2 flux = 1.615e-11 nm^-2 s^-1
Initial film in all these runs: 0.05 nm
G = 9, initial film 1.5 nm: final h = 41.549 nm, SiO2 flux = 8.270e-11 nm^-2 s^-1
Steady oxide etch rate: 0.2045 nm/s = 12.27 nm/min
Oxide depth after 120 s: 24.336 nm
Silicon depth after 120 s: 0.3971 nm
Upper bound on silicon depth: 0.6933 nm
Film on silicon: h = 43.25 nm, F/C = 1.9265
Final silicon removal flux: 2.803e-11 nm^-2 s^-1
Depth selectivity at 120 s: 61.3
checks complete
```
